# Non-bridging oxygens per silicon in sodium silicate glass: a program that tests the result

```python
# Result under test: x Na2O (1-x) SiO2 glass has y = 2x/(1-x) non-bridging
# oxygens (NBO) per silicon, for 0 <= x <= 2/3, if each Si has four O neighbours
# and each O has one or two Si neighbours; the NBO number then equals that of Na.
# x: mole fraction of Na2O.  NBO: oxygen bonded to exactly one network former.
# Independent road: bonds are spread at random over the oxygens and rewired until
# every oxygen has an allowed number of neighbours; NBO are counted afterwards.
# Networks are bond graphs without coordinates.
import random
import numpy as np
from scipy.constants import N_A
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = random.Random(12345)
UNITS = 240                      # formula units in each network


def relaxed_network(coordination, low, high):
    """Return, for each oxygen, the list of its network-former neighbours.
    coordination: bonds of each former; low, high: allowed bonds of each oxygen."""
    bond_former = [c for c, z in enumerate(coordination) for _ in range(z)]
    n_oxygen, n_bond = len(low), len(bond_former)
    neighbours = [[] for _ in range(n_oxygen)]
    bond_oxygen = []
    for c in bond_former:
        o = rng.randrange(n_oxygen)
        neighbours[o].append(c)
        bond_oxygen.append(o)

    def penalty(o):
        k = len(neighbours[o])
        repeated = k - len(set(neighbours[o]))
        return max(0, low[o] - k) + max(0, k - high[o]) + repeated

    total = sum(penalty(o) for o in range(n_oxygen))
    while total > 0:
        b, new = rng.randrange(n_bond), rng.randrange(n_oxygen)
        old, c = bond_oxygen[b], bond_former[b]
        if old == new:
            continue
        before = penalty(old) + penalty(new)
        neighbours[old].remove(c)
        neighbours[new].append(c)
        after = penalty(old) + penalty(new)
        if after > before:
            neighbours[new].remove(c)
            neighbours[old].append(c)
        else:
            bond_oxygen[b] = new
            total += after - before
    return neighbours


def glass(soda, alumina=0, water=0, fivefold=0, free=0, threefold=0):
    """Network with given numbers of oxide units and of structural exceptions."""
    silica = UNITS - soda
    coordination = [5] * fivefold + [4] * (silica - fivefold + 2 * alumina)
    n_oxygen = soda + 2 * silica + 3 * alumina + water
    normal = n_oxygen - free - threefold
    low = [0] * free + [3] * threefold + [1] * normal
    high = [0] * free + [3] * threefold + [2] * normal
    return relaxed_network(coordination, low, high)


def count(neighbours, k):
    return sum(len(m) == k for m in neighbours)


def pieces(neighbours, n_si):
    pairs = np.array([m for m in neighbours if len(m) == 2]).reshape(-1, 2)
    graph = coo_matrix((np.ones(len(pairs)), (pairs[:, 0], pairs[:, 1])),
                       shape=(n_si, n_si))
    number, label = connected_components(graph, directed=False)
    return number, np.bincount(label).max() / n_si


def nbo_per_silicon(neighbours, n_si):
    result = [0] * n_si
    for m in neighbours:
        if len(m) == 1:
            result[m[0]] += 1
    return result


def q_fractions(neighbours, n_si):
    bridging = 4 - np.array(nbo_per_silicon(neighbours, n_si))
    return np.bincount(bridging, minlength=5) / n_si


def spread_evenly(neighbours, n_si):
    """Exchange bonds until no silicon has more than one NBO."""
    net = [list(m) for m in neighbours]
    nbo = nbo_per_silicon(net, n_si)
    while max(nbo) > 1:
        p, q = rng.randrange(len(net)), rng.randrange(len(net))
        if len(net[p]) != 1 or len(net[q]) != 2:
            continue
        side = rng.randrange(2)
        a, b, c = net[p][0], net[q][side], net[q][1 - side]
        if nbo[a] > 1 and nbo[b] == 0 and c != a:
            net[p], net[q] = [b], [a, c]
            nbo[a] -= 1
            nbo[b] += 1
    return net


# ---- composition series ----
print(f"Formula units in each network: {UNITS}")
print("x | Si | Na | NBO counted | NBO/Si counted | 2x/(1-x) | pieces")
saved = {}
for soda in (0, 24, 60, 96, 120, 144, 160):
    x, n_si = soda / UNITS, UNITS - soda
    net = glass(soda)
    n1, n2 = count(net, 1), count(net, 2)
    number, largest = pieces(net, n_si)
    assert n1 == 2 * soda
    assert abs(n1 / n_si - 2 * x / (1 - x)) < 1e-12
    assert abs(n2 / UNITS - (2 - 3 * x)) < 1e-12
    assert number >= n_si - n2
    if x > 0.5:
        assert number > 1
    saved[soda] = (net, number, largest)
    print(f"{x:.4f} | {n_si} | {2*soda} | {n1} | {n1/n_si:.4f} | "
          f"{2*x/(1-x):.4f} | {number}")
print(f"Least possible number of pieces at x = 0.6: {96 - count(saved[144][0], 2)}")

# ---- exceptions to the ideal coordination, all at x = 0.25 ----
ideal = count(saved[60][0], 1)
cases = [
    ("8 free oxide ions", dict(free=8), -2 * 8),
    ("7 threefold oxygens", dict(threefold=7), 7),
    ("10 fivefold silicons", dict(fivefold=10), -10),
    ("6 Al2O3 added (12 Al)", dict(alumina=6), -12),
    ("5 H2O added", dict(water=5), 2 * 5),
    ("first three together", dict(free=8, threefold=7, fivefold=10), -16 + 7 - 10),
]
print(f"NBO in ideal network at x = 0.25: {ideal}")
for name, options, expected in cases:
    change = count(glass(60, **options), 1) - ideal
    assert change == expected
    print(f"Change of NBO number, {name}: {change:+d}")

# ---- at x = 0.25 the composition fixes the mean of Q^n, not its distribution ----
random_net = saved[60][0]
even_net = spread_evenly(random_net, 180)
q_random, q_even = q_fractions(random_net, 180), q_fractions(even_net, 180)
mean_random, mean_even = q_random @ np.arange(5), q_even @ np.arange(5)
bonds_per_si = np.bincount([c for m in even_net for c in m], minlength=180)
assert np.all(bonds_per_si == 4)
assert all(len(set(m)) == len(m) for m in even_net)
assert count(even_net, 1) == ideal
assert abs(mean_random - (4 - 2 * 0.25 / 0.75)) < 1e-12
assert abs(mean_even - mean_random) < 1e-12
assert np.abs(q_random - q_even).max() > 0.05
print("Q0..Q4 fractions, random network:", " ".join(f"{q:.3f}" for q in q_random))
print("Q0..Q4 fractions, even network:", " ".join(f"{q:.3f}" for q in q_even))
print(f"Mean bridging O per Si: random {mean_random:.4f}, even {mean_even:.4f}")
print(f"Share of Si in largest piece, random network: {saved[60][2]:.3f}")

# ---- worked example: glass with 25 mol% Na2O ----
x = 0.25
density = 2.4                                    # g/cm3, rough typical value
mass_na, mass_si, mass_o, mass_al, mass_h = 22.990, 28.085, 15.999, 26.982, 1.008
m_soda, m_silica = 2 * mass_na + mass_o, mass_si + 2 * mass_o
m_alumina, m_water = 2 * mass_al + 3 * mass_o, 2 * mass_h + mass_o
m_unit = x * m_soda + (1 - x) * m_silica
n1, n2, n_si, n_o = 2 * x, 2 - 3 * x, 1 - x, 2 - x
units_per_nm3 = density / m_unit * N_A * 1e-21
nbo_density = n1 * units_per_nm3
print(f"Example: Na2O content: {100*x:.1f} mol%, rough density: {density} g/cm3")
print(f"Molar masses Na2O, SiO2: {m_soda:.3f}, {m_silica:.3f} g/mol")
print(f"Mean mass per mole of formula units: {m_unit:.3f} g/mol")
print(f"Na2O content by weight: {100*x*m_soda/m_unit:.2f} wt%")
print(f"Per formula unit: Na {2*x:.2f}, Si {n_si:.2f}, O {n_o:.2f}")
print(f"Per formula unit: NBO {n1:.2f}, bridging O {n2:.2f}")
print(f"NBO per Si: {n1/n_si:.4f}; bridges per Si: {n2/n_si:.4f}")
print(f"Share of oxygens that are NBO: {100*n1/n_o:.2f} %")
print(f"Formula units per volume: {units_per_nm3:.2f} nm^-3")
print(f"NBO per volume: {nbo_density:.2f} nm^-3")
print(f"Cube root of volume per NBO: {nbo_density**(-1/3):.3f} nm")

# ---- size of neglected effects, with rough or chosen inputs ----
soda_loss, alumina_g, water_g = 0.02, 1.0, 0.03    # fraction; g per 100 g glass
five_share, three_share, k_free = 0.001, 0.001, 0.01
n0 = brentq(lambda n: n * (n2 + n) - k_free * (n1 - 2 * n) ** 2, 0, n1 / 2)
assert abs(n0 / (k_free * n1 ** 2 / n2) - 1) < 0.05    # small-K estimate
effects = [
    (f"soda loss {100*soda_loss:.0f} %", -2 * x * soda_loss),
    (f"Al2O3 {alumina_g} g per 100 g", -2 * alumina_g / 100 * m_unit / m_alumina),
    (f"water {water_g} g per 100 g", 2 * water_g / 100 * m_unit / m_water),
    (f"fivefold Si {100*five_share:.1f} %", -five_share * n_si),
    (f"threefold O {100*three_share:.1f} %", three_share * n_o),
    (f"free oxide, K = {k_free}", -2 * n0),
]
print(f"Free oxide ions per formula unit: {n0:.5f}")
for name, shift in effects:
    print(f"Shift of NBO count, {name}: {100*shift/n1:+.2f} %")
largest_name, largest_shift = max(effects, key=lambda e: abs(e[1]))
bound = sum(abs(s) for _, s in effects) / n1
assert bound < 0.1
print(f"Largest effect: {largest_name}; NBO/Si becomes {(n1+largest_shift)/n_si:.4f}")
print(f"Sum of the sizes of all shifts: {100*bound:.2f} %")
print("all tests passed")
```

It prints:

```
Formula units in each network: 240
x | Si | Na | NBO counted | NBO/Si counted | 2x/(1-x) | pieces
0.0000 | 240 | 0 | 0 | 0.0000 | 0.0000 | 1
0.1000 | 216 | 48 | 48 | 0.2222 | 0.2222 | 1
0.2500 | 180 | 120 | 120 | 0.6667 | 0.6667 | 1
0.4000 | 144 | 192 | 192 | 1.3333 | 1.3333 | 5
0.5000 | 120 | 240 | 240 | 2.0000 | 2.0000 | 13
0.6000 | 96 | 288 | 288 | 3.0000 | 3.0000 | 48
0.6667 | 80 | 320 | 320 | 4.0000 | 4.0000 | 80
Least possible number of pieces at x = 0.6: 48
NBO in ideal network at x = 0.25: 120
Change of NBO number, 8 free oxide ions: -16
Change of NBO number, 7 threefold oxygens: +7
Change of NBO number, 10 fivefold silicons: -10
Change of NBO number, 6 Al2O3 added (12 Al): -12
Change of NBO number, 5 H2O added: +10
Change of NBO number, first three together: -19
Q0..Q4 fractions, random network: 0.000 0.000 0.117 0.433 0.450
Q0..Q4 fractions, even network: 0.000 0.000 0.000 0.667 0.333
Mean bridging O per Si: random 3.3333, even 3.3333
Share of Si in largest piece, random network: 1.000
Example: Na2O content: 25.0 mol%, rough density: 2.4 g/cm3
Molar masses Na2O, SiO2: 61.979, 60.083 g/mol
Mean mass per mole of formula units: 60.557 g/mol
Na2O content by weight: 25.59 wt%
Per formula unit: Na 0.50, Si 0.75, O 1.75
Per formula unit: NBO 0.50, bridging O 1.25
NBO per Si: 0.6667; bridges per Si: 1.6667
Share of oxygens that are NBO: 28.57 %
Formula units per volume: 23.87 nm^-3
NBO per volume: 11.93 nm^-3
Cube root of volume per NBO: 0.438 nm
Free oxide ions per formula unit: 0.00197
Shift of NBO count, soda loss 2 %: -2.00 %
Shift of NBO count, Al2O3 1.0 g per 100 g: -2.38 %
Shift of NBO count, water 0.03 g per 100 g: +0.40 %
Shift of NBO count, fivefold Si 0.1 %: -0.15 %
Shift of NBO count, threefold O 0.1 %: +0.35 %
Shift of NBO count, free oxide, K = 0.01: -0.79 %
Largest effect: Al2O3 1.0 g per 100 g; NBO/Si becomes 0.6508
Sum of the sizes of all shifts: 6.07 %
all tests passed
```
